\section*{Baliga resistance of a 10 kV gallium oxide layer, with freeze-out}

\section{Result}

A uniformly doped drift layer must block a voltage $V$ without its electric field exceeding a critical value $F_c$. If the field falls linearly to zero at the far side of the layer, the resistance times area at high design voltage is
\begin{equation}
R=\frac{4V^2}{\varepsilon\mu F_c^3}+\frac{2V}{q\mu F_cK}+O(V^0).
\label{result}
\end{equation}
Here $\varepsilon$ is the permittivity, $\mu$ the electron mobility and $q>0$ the elementary charge. The density $K$, derived below, measures how readily donors release their electrons. The first term is the Baliga resistance. The second is the first correction for donors that stay neutral in the on-state, in a layer without compensating acceptors. The expansion holds $\varepsilon,\mu,F_c,K$ and temperature fixed while $V$ grows.

For beta-Ga$_2$O$_3$ with $V=10$ kV, relative permittivity 10, $\mu=150$ cm$^2$/Vs and an assumed $F_c=8$ MV/cm, the leading term is $5.9$ m$\Omega\,$cm$^2$. For an uncompensated donor 40 meV deep at 300 K, the correction adds about $0.26$ m$\Omega\,$cm$^2$. Both describe the drift layer alone. Whether a contact and the crystal can sustain 8 MV/cm is a separate question, treated below.

\section{The blocking layer}

Let $x$ run from the blocking junction at $x=0$ to the heavily doped substrate at $x=W$, and let $F(x)$ be the magnitude of the field. Conduction and depletion are one-dimensional. In the blocking state the layer is empty of electrons and every donor is ionised, so the charge density is $qN$, with $N$ the donor density. The field lines of these positive donors end on the junction, so the field is largest there. Gauss's law gives
\begin{equation}
\frac{dF}{dx}=-\frac{qN}{\varepsilon},\qquad
F(x)=F_c-\frac{qNx}{\varepsilon},
\label{field}
\end{equation}
when the peak field equals $F_c$. In the triangular design $F(W)=0$, hence $qNW=\varepsilon F_c$. The voltage is the area under the field:
\begin{equation}
V=\int_0^W F\,dx=F_cW-\frac{qNW^2}{2\varepsilon}
=F_cW-\frac{F_cW}{2}=\frac{F_cW}{2}.
\end{equation}
Solving for $W$, and then using $N=\varepsilon F_c/(qW)$,
\begin{equation}
W=\frac{2V}{F_c},\qquad N=\frac{\varepsilon F_c^2}{2qV}.
\label{design}
\end{equation}

The built-in voltage has been neglected beside $V$. A rough value of 1 V would change $V^2$ by a fraction $2\times10^{-4}$.

\section{Leading resistance}

In the on-state the layer is neutral and carries an electron density $n$. Its conductivity is $q\mu n$, so $R=W/(q\mu n)$. To leading order all donors are ionised, $n=N$, and
\begin{equation}
R_0=\frac{W}{q\mu N}
=\frac{2V}{F_c}\,\frac{1}{q\mu}\,\frac{2qV}{\varepsilon F_c^2}
=\frac{4V^2}{\varepsilon\mu F_c^3}.
\label{baliga}
\end{equation}
One power of $V$ comes from thickness and one from the lower doping that a higher voltage requires. A larger critical field shortens the layer as $1/F_c$ and raises the allowed doping as $F_c^2$, which gives the inverse cube.

With $\varepsilon=8.854\times10^{-13}$ F/cm,
\begin{align}
W&=\frac{2\times10^4}{8\times10^6}\ \text{cm}=25\ \mu\text{m},\\
N&=\frac{(8.854\times10^{-13})(8\times10^6)^2}
{2(1.602\times10^{-19})(10^4)}
=1.77\times10^{16}\ \text{cm}^{-3},\\
R_0&=\frac{4\times10^8}
{(8.854\times10^{-13})(150)(5.12\times10^{20})}
=5.88\ \text{m}\Omega\,\text{cm}^2.
\end{align}
A finite-difference solution of Poisson's equation, which searches for the thickness and doping that give $F(0)=F_c$ and $F(W)=0$, also yields 5.882 m$\Omega\,$cm$^2$.

At a chosen current density of 100 A/cm$^2$ the layer drops 0.588 V, an average field of 235 V/cm. This field gives each electron a power $q\mu F^2=8.3\times10^6$ eV/s. Even over 10 ps, taken as a generously long time for losing energy to the lattice, the gain is only 0.08 meV, against a mean thermal energy of about 39 meV at 300 K. The electrons are barely heated, so the mobility that enters is the low-field one.

\section{First correction: neutral donors}

\subsection{The density $K$}

Let the donor level lie an energy $\Delta$ below the conduction-band edge $E_b$. Let $E_F$ be the Fermi level, $T$ the temperature and $k$ Boltzmann's constant. For electrons dilute enough to obey Boltzmann statistics in an isotropic band of mass $m$,
\begin{align}
n&=2\int\frac{d^3p}{(2\pi\hbar)^3}\,
e^{-p^2/(2mkT)}\,e^{(E_F-E_b)/kT}
=N_b\,e^{(E_F-E_b)/kT},\\
N_b&=\frac{2(2\pi mkT)^{3/2}}{(2\pi\hbar)^3}
=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.
\end{align}
The factor 2 counts spin. A neutral donor holds one electron of either spin, so its statistical weight relative to the ionised donor is $2e^{(E_F-E_b+\Delta)/kT}$. Without compensating acceptors, neutrality equates $n$ to the number of ionised donors:
\begin{equation}
n=\frac{N}{1+2e^{(E_F-E_b+\Delta)/kT}}
=\frac{N}{1+n/K},\qquad
K=\frac{N_b}{2}e^{-\Delta/kT}.
\label{neutral}
\end{equation}
The second form uses $e^{(E_F-E_b)/kT}=n/N_b$. At $n=K$ half of the donors are neutral. If acceptors of density $N_A$ were present and $N$ meant the net doping, $n/K$ in the denominator would become $(n+N_A)/K$. At fixed $N_A$ this relative correction would not vanish at high voltage.

\subsection{Expansion and its error}

Equation \eqref{neutral} gives $N/n=1+n/K$, so that
\begin{equation}
R=\frac{W}{q\mu n}=R_0\left(1+\frac nK\right).
\label{exact}
\end{equation}
Define $\nu=N/K$. Since $n\le N$, we have $n/K\le\nu$. Also $1/(1+y)\ge1-y$ for $y\ge0$, so
\begin{equation}
\frac nK=\frac{\nu}{1+n/K}\ge\nu\left(1-\frac nK\right)\ge\nu-\nu^2 .
\end{equation}
Therefore
\begin{equation}
R_0(1+\nu-\nu^2)\le R\le R_0(1+\nu).
\label{bounds}
\end{equation}
By \eqref{design}, $\nu=V_K/V$ with $V_K=\varepsilon F_c^2/(2qK)$. High voltage is thus the limit of complete ionisation, because it demands light doping. The correction is
\begin{equation}
R_0\nu=\frac{W}{q\mu N}\,\frac NK=\frac{W}{q\mu K}
=\frac{2V}{q\mu F_cK},
\end{equation}
and the remainder is at most $R_0\nu^2$ in size, which does not depend on $V$. This proves \eqref{result}.

For rough values $m=0.28$ electron masses and $\Delta=40$ meV at 300 K, $N_b=3.72\times10^{18}$ cm$^{-3}$ and $kT=25.85$ meV. Then
\begin{align}
K&=\tfrac12(3.72\times10^{18})e^{-40/25.85}
=3.96\times10^{17}\ \text{cm}^{-3},\\
\nu&=\frac{1.768\times10^{16}}{3.96\times10^{17}}=0.045,\qquad
R_0(1+\nu)=6.15\ \text{m}\Omega\,\text{cm}^2.
\end{align}
Solving the quadratic equation \eqref{neutral} without expansion gives an ionised fraction 0.959 and $R=5.882/0.959=6.13$ m$\Omega\,$cm$^2$. The difference agrees with the bound $R_0\nu^2\approx0.012$ m$\Omega\,$cm$^2$. Replacing Boltzmann statistics by the full Fermi--Dirac integral changes the ionised fraction by less than 0.1\% of its value.

\subsection{The opposite limit}

Here $V_K=0.045\times10$ kV $\approx0.45$ kV. For $V\ll V_K$ the doping exceeds $K$, and \eqref{neutral}, written as $n^2/K+n=N$, gives $n\simeq\sqrt{KN}$. With $N=KV_K/V$,
\begin{equation}
R\simeq\frac{W}{q\mu\sqrt{KN}}
=\frac{2V}{q\mu F_cK}\sqrt{\frac{V}{V_K}}\propto V^{3/2}.
\end{equation}
The model reaches this regime only if $K\ll n\ll N_b$ and the donors remain isolated. In the example $K$ is already about $0.11N_b$, so there is no clear range in which the $V^{3/2}$ law holds. It also keeps $\mu$ and $F_c$ fixed, which becomes doubtful as the doping rises. The formula therefore shows how the square law is lost; it is not a design formula for low-voltage devices.

\subsection{A depleted strip in the on-state}

A diode may retain a thin depletion region when it conducts. Its width at zero bias, for built-in voltage $V_b$, follows from the triangular area as $\sqrt{2\varepsilon V_b/(qN)}=W\sqrt{V_b/V}$. For $V_b=1$ V this is 0.25 $\mu$m, or 1\% of the layer. Forward bias shrinks it. Equation \eqref{result} treats the whole layer as neutral and omits this strip. If a fixed band bending remained, its fractional effect would fall only as $V^{-1/2}$ and would eventually exceed freeze-out. At 10 kV it is the smaller effect. It has the opposite sign, because the voltage across the strip is counted with the turn-on voltage of the junction, so the strip only shortens the ohmic part of the layer.

\section{A second design: punch-through}

The triangular field does not give the least resistance. Let the field remain positive at the far side. With peak field $F_c$, the area under \eqref{field} gives
\begin{equation}
qN=\frac{2\varepsilon(F_cW-V)}{W^2},\qquad
R_0(W)=\frac{W^3}{2\varepsilon\mu(F_cW-V)}.
\end{equation}
At fixed $W$ this is the highest allowed doping and so the lowest resistance. Differentiation gives
\begin{equation}
\frac{dR_0}{dW}
=\frac{3W^2(F_cW-V)-F_cW^3}{2\varepsilon\mu(F_cW-V)^2}
=\frac{W^2(2F_cW-3V)}{2\varepsilon\mu(F_cW-V)^2}.
\end{equation}
The slope changes from negative to positive at $W=3V/(2F_c)$, where $F_cW-V=V/2$. Hence
\begin{equation}
R_{\min}=\frac{27V^3/(8F_c^3)}{\varepsilon\mu V}
=\frac{27V^2}{8\varepsilon\mu F_c^3}=\frac{27}{32}\,\frac{4V^2}{\varepsilon\mu F_c^3}.
\end{equation}
The far-side field is $F_c-2(F_cW-V)/W=F_c/3$. In a layer thicker than $2V/F_c$, the triangular doping already brings the junction field to $F_c$ while part of the layer is still undepleted. The doping cannot be raised further, so the extra thickness only adds resistance. The minimum is therefore global for uniform doping.

The example gives $W=18.75$ $\mu$m, $N=1.57\times10^{16}$ cm$^{-3}$ and 4.96 m$\Omega\,$cm$^2$. A numerical minimisation using the Poisson solver reproduces this resistance to one part in a million. Freeze-out adds $W/(q\mu K)$, which is three quarters of $0.26$, or $0.20$ m$\Omega\,$cm$^2$. The optimum thickness also shifts at order $\nu$, but the slope vanishes there, so the shift alters the minimum only at order $\nu^2$. To first order in $\nu$, the corrected value is 5.16 m$\Omega\,$cm$^2$.

\section{Larger corrections in a device}

\textbf{Temperature.} Suppose that mobility is limited by absorption of phonons with one effective energy $\hbar\omega=44$ meV, a rough value. The scattering rate is then proportional to the phonon occupation $1/(e^{\hbar\omega/kT}-1)$, and
\begin{equation}
\frac{R(425\,\text{K})}{R(300\,\text{K})}
=\frac{e^{\hbar\omega/k(300\,\text{K})}-1}
{e^{\hbar\omega/k(425\,\text{K})}-1}=1.93 .
\end{equation}
With full ionisation the resistance becomes about 11 m$\Omega\,$cm$^2$. In this model heating matters far more than freeze-out. Phonon emission by the more energetic electrons is omitted, so the factor 1.93 is only a rough guide.

\textbf{Substrate and edge.} A 300 $\mu$m substrate of resistivity 10 m$\Omega\,$cm adds $0.03\times10=0.3$ m$\Omega\,$cm$^2$. If field crowding at the edge lets the device reach 80\% of its one-dimensional voltage, the layer must be designed for $V/0.8$. Its leading resistance becomes $5.88/0.64=9.19$ m$\Omega\,$cm$^2$.

\textbf{Self-heating.} At $J=100$ A/cm$^2$, with a rough 1 V turn-on voltage, the heat flux is $J^2R_0+J(1\,\text{V})=59+100=159$ W/cm$^2$. Through the substrate, with rough thermal conductivity 0.15 W/(cm K), the temperature rise is $159\times0.03/0.15=32$ K. This keeps the resistance at its 300 K value; with the phonon model above and the back of the substrate at 300 K, the rise becomes about 35 K. The drift layer itself and a conductivity falling as $1/T$ raise the junction to about 40 K above the back. The conductivity of beta-Ga$_2$O$_3$ also depends on direction, roughly from 0.11 to 0.27 W/(cm K), which spreads this figure from about 59 K to 21 K. The package adds to this.

\section{Can the contact hold the field?}

Consider a metal contact with barrier energy $\phi$. At distance $x$ into the semiconductor the barrier is $\phi-qFx$, and an electron at the metal Fermi level decays at the rate $\kappa=\sqrt{2m(\phi-qFx)}/\hbar$. The semiclassical transmission is $e^{-S}$ with
\begin{equation}
S(\phi)=2\int_0^{\phi/(qF)}\kappa\,dx
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}.
\end{equation}
Take the same mass $m$ in metal and barrier, conserved transverse momentum and zero temperature. At energy $u$ below the Fermi level for motion along $x$, the occupied transverse wavevectors fill a disc of area $2\pi mu/\hbar^2$. Since velocity times $dk_x$ equals $du/\hbar$ in magnitude,
\begin{equation}
J=\frac{2q}{(2\pi)^3}\int\frac{du}{\hbar}\,
\frac{2\pi mu}{\hbar^2}\,e^{-S(\phi+u)}
=\frac{qm}{2\pi^2\hbar^3}\int u\,e^{-S(\phi+u)}du .
\label{contact}
\end{equation}
The integral runs to the bottom of the metal band, taken 5 eV deep.

For a rough Schottky barrier of 1.2 eV at 8 MV/cm, $S=5.94$ and $J\approx2\times10^5$ A/cm$^2$. Such a contact cannot block. For a chosen leakage limit of 1 mA/cm$^2$ the model allows 2.12 MV/cm, at which the triangular design has a resistance of 317 m$\Omega\,$cm$^2$. These are zero-temperature values without image attraction; at 300 K and with image attraction at relative permittivity 10, the field falls to about 1.95 MV/cm and the resistance rises to about 410 m$\Omega\,$cm$^2$. In this one-band model, holding 8 MV/cm at the same leakage requires a barrier of about 3.1 eV. That is a large part of the gap, so the valence band, omitted here, reduces $\kappa$ and raises the leakage. Image attraction, also omitted, lowers the top of the barrier by $\sqrt{q^3F/(4\pi\varepsilon)}=0.34$ eV at 8 MV/cm. Both effects make the requirement stricter, but unequally. Image attraction rounds only the top of the barrier and raises the needed height by about 0.04 eV, whereas the two-band decay rate of the next section raises it to about 4 eV. At the stated mass, 3.1 eV is therefore only a lower estimate.

\section{Can the crystal hold it?}

Electrons may also tunnel from the valence to the conduction band. In a symmetric two-band model with gap $E_g$, let $e=qFx$ be the energy above the valence edge and $E_\perp$ the transverse kinetic energy. Then
\begin{align}
\kappa^2&=\frac{2m}{\hbar^2}\left[\frac{E_g}{4}+E_\perp
-\frac{(e-E_g/2)^2}{E_g}\right],\\
S&=\frac{2}{qF}\int\kappa\,de
=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar qF}
\left(1+\frac{4E_\perp}{E_g}\right),
\end{align}
because the integral is the area of a half-ellipse. Here $x$ is measured from the point where the electron's energy meets the valence edge, and $F$ is constant over the tunnelling distance $E_g/(qF)$. That distance is far shorter than the layer wherever tunnelling matters, so each point of the layer can be given its local field. Write $S_0$ for the value at $E_\perp=0$ with that local field $F(x)$, where $x$ is again the position in the layer. Counting states as in \eqref{contact}, with $dE=qF\,dx$ and the transverse integral equal to $E_g/(4S_0)$,
\begin{equation}
J=\frac{qm}{2\pi^2\hbar^3}\int_0^W qF\,\frac{E_g}{4S_0}\,e^{-S_0}\,dx .
\end{equation}
For a rough gap of 4.8 eV, $S_0=28$ at the peak field and $J\approx0.09$ A/cm$^2$. At 10 kV that would dissipate about 0.9 kW/cm$^2$. A one-band triangular barrier of height $E_g$ instead has exponent 47.5, and its transmission is smaller by more than eight orders of magnitude. The symmetric model also gives holes the light electron mass, whereas the valence band of beta-Ga$_2$O$_3$ is nearly flat. Replacing $m$ by twice the reduced mass, with a hole mass of one electron mass, lowers $J$ to about $10^{-4}$ A/cm$^2$, while a gap of 4.5 eV in the symmetric model raises it to about 1 A/cm$^2$. The estimate is therefore a warning that bulk tunnelling needs a real band structure, not a prediction of leakage.

\section{The model beside real gallium oxide}

The permittivity and mobility are typical of lightly doped beta-Ga$_2$O$_3$ near room temperature. The value 8 MV/cm is an optimistic projection from the wide gap, well above the fields on which practical devices can rely. The lack of useful shallow acceptors rules out an ordinary p--n junction in the same material, which makes the contact problem central. With $V,\varepsilon$ and $\mu$ fixed, the leading resistance is 13.9 m$\Omega\,$cm$^2$ at 6 MV/cm and 47 m$\Omega\,$cm$^2$ at 4 MV/cm. Halving the usable field thus costs a factor of eight, against 4\% for freeze-out of an uncompensated 40 meV donor. That figure depends strongly on the donor: \eqref{neutral} gives 9\% at 60 meV and about 46\% at 110 meV, and $10^{16}$ cm$^{-3}$ compensating acceptors raise the 40 meV value to 7\%. The estimate of 5.9 m$\Omega\,$cm$^2$ is sound as the ideal value of the triangular design at its stated field; as a device target it also needs a junction, an edge and a crystal that sustain that field. The remaining figures are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Blocking voltage: 10 kV
Relative permittivity: 10
Permittivity: 8.854e-13 F/cm
Electron mobility: 150 cm2/Vs
Assumed critical field: 8 MV/cm
Triangular design thickness: 25 um
Triangular design doping: 1.768e+16 cm^-3
Ideal resistance, formula: 5.882 mohm cm2
Ideal resistance, Poisson solver: 5.882 mohm cm2
Punch-through thickness: 18.75 um
Punch-through doping: 1.572e+16 cm^-3
Punch-through far-side field: 2.667 MV/cm
Punch-through resistance: 4.963 mohm cm2
Punch-through / triangular resistance: 0.8438
Resistance if critical field is 4 MV/cm: 47.06 mohm cm2
Resistance if critical field is 6 MV/cm: 13.94 mohm cm2
Effective mass, rough: 0.28 electron masses
Donor depth, rough: 40 meV
Band density Nc at 300 K: 3.718e+18 cm^-3
Ionised donor fraction at 300 K: 0.959
Resistance with freeze-out: 6.13 mohm cm2
Effective phonon energy, rough: 44 meV
Hot operating temperature: 425 K
Hot / room resistance: 1.93
Hot resistance, full ionisation: 11.3 mohm cm2
Substrate thickness: 300 um
Substrate resistivity: 10 mohm cm
Substrate resistance: 0.3 mohm cm2
Edge efficiency: 0.8
Resistance with edge derating: 9.19 mohm cm2
Built-in voltage, rough: 1 V
Zero-bias depletion width: 0.25 um
On-state current density: 100 A/cm2
Drift-layer voltage drop: 0.588 V
On-state drift field: 235 V/cm
Diode turn-on voltage, rough: 1 V
Heat flux: 159 W/cm2
Thermal conductivity, rough: 0.15 W/(cm K)
Temperature rise across substrate: 32 K
Schottky barrier, rough: 1.2 eV
Metal Fermi depth in model: 5 eV
Contact exponent at critical field: 5.94
Contact tunnelling at critical field: 1.9e+05 A/cm2
Chosen leakage limit: 1 mA/cm2
Contact field at leakage limit: 2.12 MV/cm
Resistance at that field: 317 mohm cm2
Barrier needed at critical field: 3.06 eV
Omitted image lowering: 0.34 eV
Band gap, rough: 4.8 eV
Bulk exponent, two-band: 28
Bulk exponent, one-band triangle: 47.5
Bulk transmission, two-band: 7.0e-13
Bulk transmission, one-band: 2.3e-21
Bulk tunnelling current, two-band: 0.09 A/cm2
\end{verbatim}
